\section*{Indium content of InGaAs lattice-matched to InP}

\section*{Problem}

An InGaAs film is grown on an InP substrate. At room temperature the cubic lattice constants are
\[
a_{\mathrm{GaAs}}=0.56533\ \mathrm{nm},\qquad
a_{\mathrm{InAs}}=0.60583\ \mathrm{nm},\qquad
a_{\mathrm{InP}}=0.58687\ \mathrm{nm}.
\]
Show that the film is lattice-matched to the substrate when it contains about 53 per cent indium. Say what the percentage refers to, which assumption the result needs, and how far the second figure can be trusted.

\section*{Hints}

\begin{enumerate}
\item In and Ga share one set of sites in the crystal, and As fills the other. Let $x$ be the fraction of the shared sites that holds In.
\item Matching compares the substrate with the film as it would be if it were free of stress. Write the condition as a vanishing relative difference of lattice constants.
\item You need the lattice constant of the alloy for every $x$. What is the simplest function with the correct values at $x=0$ and $x=1$? Can you justify it by replacing Ga atoms by In atoms one at a time?
\item To judge the second figure, ask what changes if the inputs are off by half a unit in their last digit, and what changes if the assumed function is slightly wrong.
\end{enumerate}

\section*{Solution}

\subsection*{The matching condition}

The alloy is written $\mathrm{In}_x\mathrm{Ga}_{1-x}\mathrm{As}$. Its misfit to the substrate is
\begin{equation}
f(x)=\frac{a(x)-a_{\mathrm{InP}}}{a_{\mathrm{InP}}},
\label{misfit}
\end{equation}
where $a(x)$ is the lattice constant of the unstrained film. A positive $f$ means that the film is too large for the substrate. Lattice matching means $f=0$. For the two end compounds
\begin{align}
f(0)&=\frac{0.56533-0.58687}{0.58687}=-3.67\,\%,\\
f(1)&=\frac{0.60583-0.58687}{0.58687}=+3.23\,\%.
\end{align}
GaAs is too small and InAs too large. If $a(x)$ varies continuously, some mixture between them must fit.

\subsection*{The lattice constant of the alloy}

We assume Vegard's law, a straight line between the end compounds:
\begin{equation}
a(x)=a_{\mathrm{GaAs}}+x\,(a_{\mathrm{InAs}}-a_{\mathrm{GaAs}}).
\label{vegard}
\end{equation}
It can be derived for a crystal of springs under two conditions: the size difference is small, and the springs around In are as stiff as those around Ga.

Take a GaAs crystal with $N$ cation sites, repeated periodically, and keep its cell cubic. Let the vector $q$ collect all atomic displacements and the change of cell size. Put $s_i=1$ if site $i$ holds In and $s_i=0$ if it holds Ga, and let $\delta$ measure the size difference. To leading order, the stretch of spring $m$ is linear in $q$, and its natural length is shifted by the In atoms next to it. The energy is therefore
\begin{equation}
E=\frac12\sum_m k_m\Big(b_m\!\cdot q-\delta\sum_i g_{mi}s_i\Big)^2 ,
\end{equation}
where the vectors $b_m$ and the numbers $g_{mi}$ follow from the geometry of the GaAs crystal. Springs that resist changes of bond angle have the same form. Setting the derivative with respect to $q$ to zero gives
\begin{equation}
\sum_m k_m b_m\,(b_m\!\cdot q)=\delta\sum_i s_i\sum_m k_m b_m g_{mi}.
\end{equation}
These equations are linear in $q$, and the right side is a sum of one term for each In atom. With one atom held fixed to exclude a shift of the whole crystal, the solution is the same kind of sum. In particular, the change of the lattice constant is $\sum_i s_i c_i$, where $c_i$ is the effect of one In atom on site $i$.

A translation of the GaAs crystal carries any cation site into any other, so all $c_i$ have one value $c$. Filling all $N$ sites produces InAs, hence $Nc=a_{\mathrm{InAs}}-a_{\mathrm{GaAs}}$. With $n$ In atoms the change is
\begin{equation}
nc=\frac nN\,(a_{\mathrm{InAs}}-a_{\mathrm{GaAs}})=x\,(a_{\mathrm{InAs}}-a_{\mathrm{GaAs}}),
\end{equation}
which is Eq.~(\ref{vegard}). The positions of the In atoms have dropped out: at this order, and with a cubic cell, an ordered and a random alloy of equal $x$ have the same lattice constant.

\subsection*{The composition}

Set $a(x)=a_{\mathrm{InP}}$ in Eq.~(\ref{vegard}), subtract $a_{\mathrm{GaAs}}$ from both sides, and divide by the difference of the end values:
\begin{equation}
x=\frac{a_{\mathrm{InP}}-a_{\mathrm{GaAs}}}{a_{\mathrm{InAs}}-a_{\mathrm{GaAs}}}
=\frac{0.02154\ \mathrm{nm}}{0.04050\ \mathrm{nm}}=0.532 .
\label{result}
\end{equation}
Substituting back with one more digit, $0.56533+0.5319\times0.04050=0.58687$ nm, as required.

The result is also a lever rule. Dividing numerator and denominator of Eq.~(\ref{result}) by $a_{\mathrm{InP}}$ turns the numerator into $|f(0)|$ and the denominator into $|f(0)|+|f(1)|$, so that
\begin{equation}
x=\frac{|f(0)|}{|f(0)|+|f(1)|}=\frac{3.67}{3.67+3.23}=0.532 .
\end{equation}
Slightly more than half of the sites must hold In because GaAs misses the substrate by more than InAs does.

\subsection*{Per cent of what?}

The 53 per cent counts In among the group-III atoms, In and Ga. Half of all atoms are As, so In makes up $x/2$, or 26.6 per cent, of all atoms. By mass, with atomic masses 114.818, 69.723 and 74.922 u for In, Ga and As, its share is
\begin{equation}
\frac{0.5319\times114.818}{0.5319\times114.818+0.4681\times69.723+74.922}=36.2\,\% .
\end{equation}

\subsection*{How good is the second figure?}

\textit{Rounding of the inputs.} Write $D=a_{\mathrm{InAs}}-a_{\mathrm{GaAs}}$. Differentiating Eq.~(\ref{result}) gives
\begin{equation}
\frac{\partial x}{\partial a_{\mathrm{InP}}}=\frac1D,\qquad
\frac{\partial x}{\partial a_{\mathrm{InAs}}}=-\frac{x}{D},\qquad
\frac{\partial x}{\partial a_{\mathrm{GaAs}}}=-\frac{1-x}{D}.
\end{equation}
In the worst case the three errors add in magnitude. If each input is off by $h=0.000005$ nm, then to first order
\begin{equation}
|\Delta x|=\frac hD\,\big[1+x+(1-x)\big]=\frac{2h}{D}=0.00025 .
\end{equation}
Rounding does not touch the second figure. Published tables differ by more than the rounding: a value of 0.58697 nm for InP gives $x=0.534$, which still rounds to 0.53.

\textit{The choice of a linear law.} One could average cell volumes instead of lengths. The matched fraction would then be
\begin{equation}
x_V=\frac{a_{\mathrm{InP}}^3-a_{\mathrm{GaAs}}^3}{a_{\mathrm{InAs}}^3-a_{\mathrm{GaAs}}^3}
=x\,\frac{a_{\mathrm{InP}}^2+a_{\mathrm{InP}}a_{\mathrm{GaAs}}+a_{\mathrm{GaAs}}^2}{a_{\mathrm{InAs}}^2+a_{\mathrm{InAs}}a_{\mathrm{GaAs}}+a_{\mathrm{GaAs}}^2}=0.515,
\end{equation}
where $p^3-q^3=(p-q)(p^2+pq+q^2)$ was used. The last fraction is below one because InP has a smaller lattice constant than InAs. It tends to one as the size difference vanishes, so the first-order derivation cannot decide between the two rules.

\textit{Beyond first order.} A spring model can be relaxed without assuming any law for $a(x)$. The Keating model has the energy
\begin{equation}
E=\sum_{\text{bonds}}\frac{3\alpha}{8d^2}\,(r^2-d^2)^2
+\sum_{\text{pairs}}\frac{3\beta}{8dd'}\Big(\mathbf r\cdot\mathbf r'+\frac{dd'}{3}\Big)^2 ,
\end{equation}
where $\mathbf r$ is a bond vector, $d=\sqrt3\,a/4$ the natural bond length of the compound concerned, and a pair is two bonds that meet at an atom. The $\alpha$ terms resist stretching of the bonds. The $\beta$ terms resist bending and add slightly to the resistance against stretching; for a mixed pair, $\beta$ is the mean of the two values. All atoms of a periodic crystal of 216 atoms, and the size of its cubic cell, were relaxed together.

With equal springs and the size difference reduced to a tenth, a crystal with half its cation sites filled by In departs from the straight line by $-0.0016$ in units of $x$ for a random arrangement and by $-0.0014$ for alternating In and Ga layers along a cube axis. This supports the derivation, including its claim about ordering. With the full size difference and equal springs, the random alloy matches InP at $x=0.547$ to $0.548$ (the last digit depends on how the computed points are fitted), a shift of 0.015 to 0.016. That is about ten times the small departure. This is expected: the correction to the lattice constant is second order in the size difference, and expressing it in units of $x$ divides it by the size difference, which leaves one power. With rough spring constants for the two compounds ($\alpha=41$ and 35 N/m, $\beta=9.0$ and 5.5 N/m for GaAs and InAs), matching comes at $x=0.56$.

The mixing rules and spring models tried here put the matched fraction between 0.51 and 0.56, a little over one half. The figure 53 rests on Vegard's law, and the alternatives above move $x$ by between 0.015 and 0.03. The shift in a spring model depends on the form chosen for the springs beyond small displacements: with bond terms $\tfrac32\alpha(r-d)^2$ and angle terms $\tfrac38\beta dd'(\cos\theta+\tfrac13)^2$, the same constants give shifts of 0.008 for equal springs and 0.019 for the rough ones. This range is a spread between models, not a measured error for the real alloy.

\subsection*{The real material}

Layers of InGaAs on InP serve in infrared detectors and lasers for optical fibres, and the composition in use for matched layers is close to $x=0.53$. The straight line comes closer to this value than the spring model with rough constants does. The agreement is not an independent test, however, because the quoted composition is usually inferred from the measured lattice constant by Vegard's law itself. Real growth also departs from the room-temperature condition assumed above; the second variation estimates the size of that effect.

\section*{Variation 1: an error in the composition}

\textit{What misfit results if the film is grown with $x=0.53$, and what does a composition error of 0.01 cost?}

Under Vegard's law, $a(0.53)=0.56533+0.53\times0.04050=0.586795$ nm. This is slightly below the value for InP, and the misfit is $f=-0.013\,\%$. From Eqs.~(\ref{misfit}) and (\ref{vegard}),
\begin{equation}
\frac{df}{dx}=\frac{a_{\mathrm{InAs}}-a_{\mathrm{GaAs}}}{a_{\mathrm{InP}}}=\frac{0.04050}{0.58687}=0.0690 ,
\label{slope}
\end{equation}
so an error of 0.01 in $x$ changes the misfit by $0.069\,\%$. Rounding the composition to 0.53 costs about a fifth of that. To keep $|f|$ below a chosen limit, the grower must hold $x$ within that limit divided by 0.0690.

\section*{Variation 2: matching at the growth temperature}

\textit{A film matched at 300 K is heated to a growth temperature of 920 K. What is its misfit there, and which composition would match at 920 K?}

Take rough expansion coefficients $\gamma=5.7$, 4.5 and $4.6\times10^{-6}\ \mathrm{K^{-1}}$ for GaAs, InAs and InP, constant over the range, and apply Vegard's law at both temperatures. Each lattice constant grows by the factor $1+\gamma\,\Delta T$ with $\Delta T=620$ K. Since $(1-x)a_{\mathrm{GaAs}}+x\,a_{\mathrm{InAs}}=a_{\mathrm{InP}}$ at 300 K, the parts without $\Delta T$ cancel in the difference between film and substrate, and
\begin{equation}
f_{\mathrm{hot}}=\frac{\big[(1-x)a_{\mathrm{GaAs}}\gamma_{\mathrm{GaAs}}+x\,a_{\mathrm{InAs}}\gamma_{\mathrm{InAs}}-a_{\mathrm{InP}}\gamma_{\mathrm{InP}}\big]\Delta T}{a_{\mathrm{InP}}(1+\gamma_{\mathrm{InP}}\Delta T)}
=+0.027\,\% .
\end{equation}
With these coefficients the film expands more than the substrate and is slightly too large when hot. The result is a small difference of rough inputs: errors of $0.5\times10^{-6}\ \mathrm{K^{-1}}$ in all three coefficients allow any value from $-0.03\,\%$ to $+0.09\,\%$, so these inputs fix neither its sign nor its size and show only that it stays below about $0.1\,\%$. For the values taken here, less In is needed to match at 920 K. By Eq.~(\ref{slope}), whose slope changes little on heating, the reduction is $0.00027/0.0690=0.004$, so matching at 920 K requires $x=0.528$. After cooling, such a film is too small by about $0.03\,\%$. With these coefficients a film can be matched at one of the two temperatures but not at both; the choice moves $x$ by 0.004, less than the spread between mixing rules found above. The coefficient tabulated for the matched alloy, about $5.7\times10^{-6}\ \mathrm{K^{-1}}$, is larger than the $5.0\times10^{-6}\ \mathrm{K^{-1}}$ interpolated here; it would give a misfit near $0.07\,\%$ and move $x$ by about 0.01. The computed values are collected in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Lattice constant GaAs: 0.56533 nm
Lattice constant InAs: 0.60583 nm
Lattice constant InP: 0.58687 nm
InP minus GaAs: 0.02154 nm
InAs minus GaAs: 0.04050 nm
Matched indium fraction x: 0.5319
Indium share of group-III atoms: 53.2 %
Indium share of all atoms: 26.6 %
Atomic masses In, Ga, As: 114.818, 69.723, 74.922 u
Indium share by mass: 36.2 %
Misfit of GaAs on InP: -3.67 %
Misfit of InAs on InP: 3.23 %
Lattice constant at x = 0.53: 0.58679 nm
Misfit at x = 0.53: -0.0128 %
Misfit change for 0.01 more In: 0.0690 %
Rounding half-digit of inputs: 0.000005 nm
Largest rounding error of x, all corners: 0.00025
Largest rounding error of x, formula: 0.00025
Matched x if cell volumes are averaged: 0.5146
Atoms in spring model: 216
Small size difference in spring test: 0.00405 nm
Deviation from linear law in x, random: -0.00163
Deviation from linear law in x, layered: -0.00145
Equal springs, stretch and bend: (38.0, 7.25) N/m
Rough GaAs springs, stretch and bend: (41.0, 9.0) N/m
Rough InAs springs, stretch and bend: (35.0, 5.5) N/m
Matched x, spring model, equal springs: 0.547
Matched x, spring model, rough springs: 0.561
Room and growth temperature: 300, 920 K
Rough expansion GaAs, InAs, InP: 5.7e-06, 4.5e-06, 4.6e-06 1/K
Misfit at growth if matched at 300 K: 0.0273 %
Matched x at growth temperature: 0.5279
\end{verbatim}
